# Frequency Dependence of Two-Step Hole Capture in Bias-Temperature Instability: a numerical check

```python
"""
Two-step hole capture by an oxide trap under a square-wave gate voltage.
States: 1 neutral, 2' charged intermediate, 2 charged and relaxed.
Rates: a (1->2'), b (2'->1), c (2'->2); phases: on and off; duty = on share.
lam = a + b, p = a/lam in each phase.  Result under test, for c << lam:
  k(f) = c*[duty*p_on + (1-duty)*p_off
            - f*(p_on-p_off)*G*(1/lam_on - 1/lam_off)],
  G = 2/(coth(lam_on*t_on/2) + coth(lam_off*t_off/2)).
So k falls with frequency f exactly when lam_off > lam_on, and for a_off = 0
  k(low f)/k(high f) = duty + (1-duty)*lam_off/lam_on.
The independent side is the exact propagator of the master equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit, ive


def closed_rate(on, off, c_on, c_off, f, duty):
    """Closed-form capture rate; on and off are pairs (a, b)."""
    lam_on, lam_off = sum(on), sum(off)
    p_on, p_off = on[0] / lam_on, off[0] / lam_off
    u, v = lam_on * duty / f, lam_off * (1 - duty) / f
    G = 2 / (1 / np.tanh(u / 2) + 1 / np.tanh(v / 2))
    swing = f * (p_on - p_off) * G
    return (c_on * (duty * p_on - swing / lam_on)
            + c_off * ((1 - duty) * p_off + swing / lam_off))


def survivor_matrix(rates, c):
    a, b = rates
    return np.array([[-a, b], [a, -(b + c)]])


def decay_rate(cycle, f):
    return -f * np.log(np.max(np.abs(np.linalg.eigvals(cycle))))


def exact_rate(on, off, c_on, c_off, f, duty):
    """Long-run capture rate from the one-cycle propagator."""
    cycle = (expm(survivor_matrix(off, c_off) * (1 - duty) / f)
             @ expm(survivor_matrix(on, c_on) * duty / f))
    return decay_rate(cycle, f)


def mean_capture_time(on, off, c, f, duty):
    """Exact mean first-capture time, neutral trap, start of an on phase."""
    def propagate(rates, t):
        block = np.zeros((4, 4))
        block[:2, :2] = survivor_matrix(rates, c)
        block[:2, 2:] = np.eye(2)
        e = expm(block * t)
        return e[:2, :2], e[:2, 2:]
    e_on, int_on = propagate(on, duty / f)
    e_off, int_off = propagate(off, (1 - duty) / f)
    visits = np.linalg.solve(np.eye(2) - e_off @ e_on, np.array([1.0, 0.0]))
    return float(np.sum((int_on + int_off @ e_on) @ visits))


# ---- General tests in dimensionless units ----
rng = np.random.default_rng(4)
for _ in range(200):
    on = (rng.uniform(0.5, 4), rng.uniform(0.1, 2))
    off = (rng.uniform(0.001, 0.1), rng.uniform(0.2, 5))
    c, duty = 10 ** rng.uniform(-3, 0), rng.uniform(0.2, 0.8)
    f = 10 ** rng.uniform(-1, 2)
    exact = exact_rate(on, off, c, c, f, duty)
    upper = closed_rate(on, off, c, c, f, duty)
    lower = closed_rate((on[0], on[1] + c), (off[0], off[1] + c),
                        c, c, f, duty)
    assert lower * (1 - 1e-7) <= exact <= upper * (1 + 1e-7)

f_grid = np.logspace(-1.5, 2, 15)
on_test, c_small = (1.0, 0.5), 1e-4


def exact_curve(b_off, c_off):
    return np.array([exact_rate(on_test, (0.0, b_off), c_small, c_off, f, 0.5)
                     for f in f_grid])


fast, equal, slow = [exact_curve(b, c_small) for b in (15.0, 1.5, 0.15)]
assert np.all(np.diff(fast) < 0) and fast[0] / fast[-1] > 3
assert np.all(np.diff(slow) > 0) and slow[-1] / slow[0] > 1.3
assert np.ptp(equal) / equal[0] < 1e-3      # remaining change is of order c/lam
no_off_step = exact_curve(0.15, 0.0)
assert np.all(np.diff(no_off_step) < 0)
closed_no_off = [closed_rate(on_test, (0.0, 0.15), c_small, 0.0, f, 0.5)
                 for f in f_grid]
assert np.allclose(no_off_step, closed_no_off, rtol=2e-3)   # order c/lam
# A very fast second step makes the trap one-step: no frequency dependence.
one_step = [exact_rate(on_test, (0.0, 15.0), 1e6, 1e6, f, 0.5)
            for f in (0.1, 1.0, 10.0, 100.0)]
assert np.allclose(one_step, 0.5 * on_test[0], rtol=1e-3)
# Both frequency limits against the exact propagator, unequal duty.
# At f = 1e-4 the closed form is within about 2e-4 of its low-f limit.
ratio_exact = (exact_rate(on_test, (0.0, 15.0), 1e-6, 1e-6, 1e-4, 0.3)
               / exact_rate(on_test, (0.0, 15.0), 1e-6, 1e-6, 1e3, 0.3))
assert abs(ratio_exact / (0.3 + 0.7 * 15.0 / 1.5) - 1) < 5e-4
high_exact = exact_rate((1.0, 0.5), (0.2, 6.0), 1e-5, 1e-5, 1e3, 0.3)
high_formula = 1e-5 * (0.3 * 1.0 + 0.7 * 0.2) / (0.3 * 1.5 + 0.7 * 6.2)
assert abs(high_exact / high_formula - 1) < 1e-4

# ---- Worked example: energies in eV, fields in MV/cm, lengths in nm ----
q, hbar, k_B, h_P = const.e, const.hbar, const.k, const.h
temperature = 398.0
kT = k_B * temperature / q
field_on, field_off, depth = 8.0, 0.5, 0.6
E_R, eps_zero = 1.2, 0.45
prefactor = 1e8              # 1/s, includes cross-section and tunnelling
holes_on, holes_off = 4.0, 1e-8      # surface hole density / N_v
attempt, structural_barrier, duty = 1e13, 0.90, 0.5


def reaction_energy(field):
    return eps_zero - depth * field * 0.1       # 1 MV/cm = 0.1 V/nm


def charge_rates(eps, holes):
    capture = prefactor * holes * np.exp(-(E_R + eps)**2 / (4 * E_R * kT))
    release = prefactor * np.exp(-(E_R - eps)**2 / (4 * E_R * kT))
    return capture, release


eps_on, eps_off = reaction_energy(field_on), reaction_energy(field_off)
for eps in (eps_on, eps_off):     # barrier from the crossing of two parabolas
    cross = brentq(lambda s: E_R * s**2 - E_R * (s - 1)**2 - eps, -5, 5)
    assert abs(E_R * cross**2 - (E_R + eps)**2 / (4 * E_R)) < 1e-9
    assert abs(E_R * cross**2 - eps - (E_R - eps)**2 / (4 * E_R)) < 1e-9
on = charge_rates(eps_on, holes_on)
off = charge_rates(eps_off, holes_off)
c = attempt * np.exp(-structural_barrier / kT)
lam_on, lam_off = sum(on), sum(off)
k_low = c * (duty * on[0] / lam_on + (1 - duty) * off[0] / lam_off)
k_high = (c * (duty * on[0] + (1 - duty) * off[0])
          / (duty * lam_on + (1 - duty) * lam_off))


def reduction(a_on, b_on, b_off):
    return duty + (1 - duty) * b_off / (a_on + b_on)


R = reduction(*on, off[1])
assert abs(k_low / k_high / R - 1) < 1e-5
f_half = 10**brentq(lambda s: closed_rate(on, off, c, c, 10**s, duty)
                    - (k_low + k_high) / 2, 2, 9)
dc_time = (lam_on + c) / (on[0] * c)
dc_solved = np.sum(np.linalg.solve(-survivor_matrix(on, c),
                                   np.array([1.0, 0.0])))
assert abs(dc_time / dc_solved - 1) < 1e-8

print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV, duty {duty}")
print(f"fields on, off: {field_on}, {field_off} MV/cm; depth {depth} nm")
print(f"E_R {E_R} eV, eps0 {eps_zero} eV, prefactor {prefactor:.1e} 1/s")
print(f"hole density/N_v on, off: {holes_on}, {holes_off:.0e}")
print(f"attempt {attempt:.0e} 1/s, barrier 2'->2 {structural_barrier} eV")
print(f"eps on, off: {eps_on:.3f}, {eps_off:.3f} eV")
print(f"return barrier on, off: {(E_R-eps_on)**2/(4*E_R):.4f}, "
      f"{(E_R-eps_off)**2/(4*E_R):.4f} eV")
print(f"a_on {on[0]:.4e}, b_on {on[1]:.4e} 1/s")
print(f"a_off {off[0]:.2e}, b_off {off[1]:.4e} 1/s")
print(f"lam_on {lam_on:.4e}, lam_off {lam_off:.4e} 1/s")
print(f"lam_off/lam_on {lam_off/lam_on:.3f}; c {c:.3f} 1/s")
print(f"c/lam_on {c/lam_on:.2e}; p_on {on[0]/lam_on:.4f}")
print(f"constant-bias mean capture time {dc_time*1e3:.2f} ms")
print(f"k low-f limit {k_low:.4f}, high-f limit {k_high:.4f} 1/s")
print(f"reduction factor R {R:.3f}; half-way frequency {f_half/1e3:.2f} kHz")
print("f (Hz) | k closed (1/s) | k exact (1/s) | mean time (ms)")
for f in (1e2, 1e3, 1e4, 1e5, 1e6, 1e7):
    k_closed = closed_rate(on, off, c, c, f, duty)
    k_exact = exact_rate(on, off, c, c, f, duty)
    t_mean = mean_capture_time(on, off, c, f, duty)
    assert abs(k_closed / k_exact - 1) < 2 * c / lam_on + 1e-6
    if f >= 1e3:          # start-up shift is at most about one period
        assert abs(t_mean - 1 / k_exact) < 1 / f + 2 / lam_on + 1e-5 * t_mean
    print(f"{f:.0e} | {k_closed:.4f} | {k_exact:.4f} | {t_mean*1e3:.2f}")

# ---- Neglected effects, one at a time ----
# Hole density from Gauss's law; layer width and mass are rough inputs.
layer_nm, hole_mass = 1.5, 0.8
sheet = 3.9 * const.epsilon_0 * field_on * 1e8 / q
N_v = 2 * (2 * np.pi * hole_mass * const.m_e * k_B * temperature
           / h_P**2)**1.5
print(f"sheet charge {sheet*1e-4:.2e} 1/cm2, N_v {N_v*1e-6:.2e} 1/cm3")
print(f"hole density/N_v for a {layer_nm} nm layer: "
      f"{sheet/(layer_nm*1e-9)/N_v:.2f}")


def band_integral(func):
    return quad(lambda s: 2 / np.sqrt(np.pi) * np.sqrt(s) * func(s),
                0, 60, limit=300, epsabs=0, epsrel=1e-9)[0]


eta = brentq(lambda e: band_integral(lambda s: expit(e - s)) - holes_on, -5, 15)


def band_rates(eps, level):
    width = 4 * E_R * kT
    capture = band_integral(lambda s: expit(level - s)
                            * np.exp(-(E_R + eps - s * kT)**2 / width))
    release = band_integral(lambda s: expit(s - level)
                            * np.exp(-(E_R - eps + s * kT)**2 / width))
    return prefactor * capture, prefactor * release


band_on = band_rates(eps_on, eta)
band_off = band_rates(eps_off, np.log(holes_off))
assert abs(np.log(band_on[0] / band_on[1]) - (eta - eps_on / kT)) < 1e-6
R_band = reduction(*band_on, band_off[1])
print(f"Fermi level inside valence band {eta*kT:.4f} eV")
print(f"band-integrated lam_on {sum(band_on):.3e}, "
      f"lam_off {sum(band_off):.3e} 1/s")
print(f"R with degeneracy and band spread {R_band:.3f}")

phonon = 0.05                                    # eV, rough mode energy
S_HR, n_ph = E_R / phonon, 1 / np.expm1(phonon / kT)
z = 2 * S_HR * np.sqrt(n_ph * (n_ph + 1))


def quantum_line(order):
    return (np.exp(-S_HR * (2 * n_ph + 1) + z + order * phonon / (2 * kT))
            * ive(abs(order), z))


assert abs(sum(quantum_line(m) for m in range(-150, 251)) - 1) < 1e-8


def nuclear_factor(eps):
    classical = (phonon / np.sqrt(4 * np.pi * E_R * kT)
                 * np.exp(-(E_R + eps)**2 / (4 * E_R * kT)))
    return quantum_line(-eps / phonon) / classical


factors = [nuclear_factor(e) for e in (eps_on, -eps_on, -eps_off)]
R_nuclear = reduction(on[0] * factors[0], on[1] * factors[1],
                      off[1] * factors[2])
print(f"nuclear tunnelling ({phonon} eV mode) factors a_on, b_on, b_off: "
      + ", ".join(f"{x:.3f}" for x in factors))
print(f"R with nuclear tunnelling {R_nuclear:.3f}")

barrier_height, tunnel_mass = 4.5, 0.4           # eV, electron masses; rough


def tunnel_exponent(field):
    def wave_number(s):
        height = barrier_height - s * depth * field * 0.1
        return np.sqrt(2 * tunnel_mass * const.m_e * height * q) / hbar
    return 2 * depth * 1e-9 * quad(wave_number, 0, 1)[0]


gain = np.exp(tunnel_exponent(field_off) - tunnel_exponent(field_on))
R_tunnel = reduction(on[0] * gain, on[1] * gain, off[1])
print(f"electronic tunnelling gain on/off {gain:.3f}; R {R_tunnel:.3f}")

R_no_off = (closed_rate(on, off, c, 0.0, 1e-2, duty)
            / closed_rate(on, off, c, 0.0, 1e10, duty))
print(f"R if 2'->2 stops in the off phase {R_no_off:.3f}")
assert min(R_band, R_nuclear, R_tunnel, R_no_off) > 1

f_edge, edge, slices = 1e6, 10e-9, 40
shares = (np.arange(slices) + 0.5) / slices


def ramp(values):
    total = np.eye(2)
    for s in values:
        field = field_off + s * (field_on - field_off)
        rates = charge_rates(reaction_energy(field),
                             holes_off + s * (holes_on - holes_off))
        total = expm(survivor_matrix(rates, c) * edge / slices) @ total
    return total


cycle = (expm(survivor_matrix(off, c) * ((1 - duty) / f_edge - edge))
         @ ramp(shares[::-1])
         @ expm(survivor_matrix(on, c) * (duty / f_edge - edge))
         @ ramp(shares))
k_edges = decay_rate(cycle, f_edge)
k_sharp = exact_rate(on, off, c, c, f_edge, duty)
print(f"k at 1 MHz, sharp and {edge*1e9:.0f} ns edges: "
      f"{k_sharp:.4f}, {k_edges:.4f} 1/s")

# Four states, order 1, 2', 2, 1' (1' is a neutral metastable state).
relaxation_gain, E_meta, meta_barrier = 0.30, 0.90, 0.50


def four_state_matrix(eps, holes):
    Q = np.zeros((4, 4))
    Q[1, 0], Q[0, 1] = charge_rates(eps, holes)
    Q[2, 1], Q[1, 2] = c, c * np.exp(-relaxation_gain / kT)
    Q[2, 3], Q[3, 2] = charge_rates(eps - relaxation_gain - E_meta, holes)
    Q[0, 3] = attempt * np.exp(-meta_barrier / kT)
    Q[3, 0] = attempt * np.exp(-(meta_barrier + E_meta) / kT)
    return Q - np.diag(Q.sum(axis=0))


def occupancy(f, time):
    one = (expm(four_state_matrix(eps_off, holes_off) * (1 - duty) / f)
           @ expm(four_state_matrix(eps_on, holes_on) * duty / f))
    column_sums = one.sum(axis=0)
    assert np.max(np.abs(column_sums - 1)) < 1e-8
    one = one / column_sums      # stops rounding from growing over many cycles
    state = np.linalg.matrix_power(one, int(round(time * f)))[:, 0]
    assert abs(state.sum() - 1) < 1e-5
    return state[2]


print(f"four-state inputs: 2 below 2' {relaxation_gain}, 1' above 1 {E_meta}, "
      f"barrier 1'->1 {meta_barrier} eV")
back = four_state_matrix(eps_off, holes_off)
print(f"off-phase loss from 2: to 2' {back[1, 2]:.2e}, "
      f"to 1' {back[3, 2]:.2e} 1/s")
stress = 0.1
for f in (1e3, 1e6):
    simple = 1 - np.exp(-closed_rate(on, off, c, c, f, duty) * stress)
    print(f"occupancy of 2 after {stress} s at {f:.0e} Hz: "
          f"simple {simple:.4f}, four-state {occupancy(f, stress):.4f}")
print(f"four-state occupancy after 100 s at 1 kHz, 1 MHz: "
      f"{occupancy(1e3, 100):.4f}, {occupancy(1e6, 100):.4f}")
breakdown = 12.0                                 # MV/cm, rough thin-oxide value
print(f"on field / rough breakdown field ({breakdown:.0f} MV/cm): "
      f"{field_on/breakdown:.2f}")
print("verified")
```

Output:

```
temperature 398 K, kT 0.03430 eV, duty 0.5
fields on, off: 8.0, 0.5 MV/cm; depth 0.6 nm
E_R 1.2 eV, eps0 0.45 eV, prefactor 1.0e+08 1/s
hole density/N_v on, off: 4.0, 1e-08
attempt 1e+13 1/s, barrier 2'->2 0.9 eV
eps on, off: -0.030, 0.420 eV
return barrier on, off: 0.3152, 0.1267 eV
a_on 9.7904e+04, b_on 1.0206e+04 1/s
a_off 1.19e-07, b_off 2.4831e+06 1/s
lam_on 1.0811e+05, lam_off 2.4831e+06 1/s
lam_off/lam_on 22.968; c 40.134 1/s
c/lam_on 3.71e-04; p_on 0.9056
constant-bias mean capture time 27.52 ms
k low-f limit 18.1728, high-f limit 1.5164 1/s
reduction factor R 11.984; half-way frequency 31.62 kHz
f (Hz) | k closed (1/s) | k exact (1/s) | mean time (ms)
1e+02 | 18.1406 | 18.1400 | 52.71
1e+03 | 17.8512 | 17.8505 | 55.78
1e+04 | 14.9717 | 14.9707 | 66.78
1e+05 | 4.7456 | 4.7454 | 210.73
1e+06 | 1.6068 | 1.6068 | 622.36
1e+07 | 1.5173 | 1.5173 | 659.07
sheet charge 1.72e+13 1/cm2, N_v 2.74e+19 1/cm3
hole density/N_v for a 1.5 nm layer: 4.19
Fermi level inside valence band 0.0936 eV
band-integrated lam_on 4.228e+05, lam_off 1.107e+07 1/s
R with degeneracy and band spread 13.586
nuclear tunnelling (0.05 eV mode) factors a_on, b_on, b_off: 1.514, 1.514, 1.358
R with nuclear tunnelling 10.800
electronic tunnelling gain on/off 1.234; R 9.806
R if 2'->2 stops in the off phase 23.968
k at 1 MHz, sharp and 10 ns edges: 1.6068, 1.6006 1/s
four-state inputs: 2 below 2' 0.3, 1' above 1 0.9, barrier 1'->1 0.5 eV
off-phase loss from 2: to 2' 6.38e-03, to 1' 4.55e-03 1/s
occupancy of 2 after 0.1 s at 1e+03 Hz: simple 0.8322, four-state 0.8320
occupancy of 2 after 0.1 s at 1e+06 Hz: simple 0.1484, four-state 0.1484
four-state occupancy after 100 s at 1 kHz, 1 MHz: 0.9995, 0.9952
on field / rough breakdown field (12 MV/cm): 0.67
verified
```
